# Grid error in the Fröhlich band-edge shift and its correction: a program that tests the result

```python
# Froehlich band-edge shift in second order, continuum versus N x N x N q-grid.
# dE = -sum_q |g_q|^2/(hw + hbar^2 q^2/2m), |g_q|^2 = e^2 hw/(2 eps0 eps* V q^2).
# kappa = sqrt(2 m w/hbar), L = N a, x = kappa L, R = -dE/(alpha hw).
# Claims: R = 1 for unbounded continuum q; Gamma-centred grid in the cubic zone, q=0 omitted:
#   R_N = R_BZ - xi/x + 4 pi/x^3 - Y(x) - beta/N^2 + O(N^-4), Y = sum' exp(-x|n|)/(x|n|),
# xi = simple-cubic Madelung constant, beta = zone-boundary coefficient.
# Shifted grid: leading error M/x (rock-salt constant). Sphere and cell averages leave
# (xi-c_s)/x and (xi-c_c)/x; the Gaussian auxiliary function removes xi/x and 4 pi/x^3.
# In the grid routines q is in units of kappa and ka = kappa*a.
import numpy as np
from itertools import combinations_with_replacement
from scipy import constants as C
from scipy.integrate import quad
from scipy.special import erf, erfc
pi = np.pi

m_rel, hw, eps_inf, eps_s, a = 0.5, 0.050, 5.0, 8.0, 5.0   # m_e, eV, -, -, Angstrom
inv_eps = 1/eps_inf - 1/eps_s
alpha = C.e**2*inv_eps/(4*pi*C.epsilon_0*C.hbar)*np.sqrt(m_rel*C.m_e/(2*hw*C.e))
kin = C.hbar**2/(2*m_rel*C.m_e)/C.e*1e20                    # eV A^2
ke = C.e/(4*pi*C.epsilon_0)*1e10                            # eV A
kappa = np.sqrt(hw/kin); ka = kappa*a; E0 = alpha*hw*1e3    # meV
g2V = lambda q: 2*pi*ke*hw*inv_eps/q**2                     # V|g|^2, eV^2 A^3
def qint(fn, s):
    return quad(fn, 0, s, epsabs=0, epsrel=1e-11)[0] + quad(fn, s, np.inf, epsabs=1e-15, epsrel=1e-11)[0]

# coupling: static Gaussian charge, phonon relaxation versus real-space field energy
sig = 3.0
relax = -qint(lambda q: q*q*g2V(q)/hw*np.exp(-(q*sig)**2), 1/sig)/(2*pi**2)
encl = lambda r: erf(r/(np.sqrt(2)*sig)) - np.sqrt(2/pi)*r/sig*np.exp(-r*r/(2*sig**2))
field = -inv_eps*0.5*ke*qint(lambda r: encl(r)**2/r**2, 3*sig)
assert abs(relax/field - 1) < 1e-7
# continuum shift by quadrature
dE_quad = -qint(lambda q: q*q*g2V(q)/(hw + kin*q*q), kappa)/(2*pi**2)*1e3
assert abs(dE_quad/(-E0) - 1) < 1e-9

# second-order formula versus diagonalization: six shortest modes of N=16, <= 2 phonons
Ld = 16*a; modes = 2*pi/Ld*np.vstack([np.eye(3), -np.eye(3)])
gd = np.sqrt(g2V(2*pi/Ld)/Ld**3)
states = [s for k in range(3) for s in combinations_with_replacement(range(6), k)]
index = {s: i for i, s in enumerate(states)}
H0 = np.zeros((len(states),)*2); H1 = H0.copy()
for s, i in index.items():
    p = modes[list(s)].sum(axis=0) if s else np.zeros(3)
    H0[i, i] = kin*(p @ p) + hw*len(s)
    if len(s) < 2:
        for j in range(6):
            t = tuple(sorted(s + (j,)))
            H1[i, index[t]] = H1[index[t], i] = gd*np.sqrt(t.count(j))
E2 = -6*gd**2/(hw + kin*(2*pi/Ld)**2)
dev = [np.linalg.eigvalsh(H0 + l*H1)[0]/(l*l*E2) - 1 for l in (0.04, 0.02)]
assert abs(dev[1]) < 1e-4 and 3.8 < dev[0]/dev[1] < 4.2

def octant(v, w):
    r2 = v[:, None, None]**2 + v[None, :, None]**2 + v[None, None, :]**2
    return r2.ravel(), (w[:, None, None]*w[None, :, None]*w[None, None, :]).ravel()
def lattice(nmax):                       # all integer n != 0 with |n_i| <= nmax
    w = np.full(nmax + 1, 2.0); w[0] = 1
    r2, W = octant(np.arange(nmax + 1.0), w)
    return r2[1:], W[1:]
def grid(N, ka, fn, shifted=False):      # (4 pi/x^3) sum fn(q^2) over the zone, q=0 omitted
    x = ka*N; h = 2*pi/x
    if shifted:
        r2, W = octant(np.arange(N//2) + 0.5, np.full(N//2, 2.0))
    else:
        w = np.full(N//2 + 1, 2.0); w[0] = w[-1] = 1
        r2, W = octant(np.arange(N//2 + 1.0), w); r2, W = r2[1:], W[1:]
    return 4*pi/x**3*np.sum(W*fn(h*h*r2))
f = lambda q2: 1/(q2*(q2 + 1))
u, wu = np.polynomial.legendre.leggauss(48)
rho = np.sqrt(1 + u[:, None]**2 + u[None, :]**2); w2 = wu[:, None]*wu[None, :]
cube = lambda Q, prim=np.arctan: 3/pi**2*np.sum(w2*prim(Q*rho)/rho**3)
def beta_of(ka):
    Q = pi/ka; q = Q*rho
    fp = -(4*q**3 + 2*q)/(q**4 + q**2)**2
    return -(1/(2*pi**2))*(2*pi/ka)**2/12*6*np.sum(w2*fp/rho)*Q*Q
def Y(x):
    r2, W = lattice(int(40/x) + 2); r = np.sqrt(r2)
    return np.sum(W*np.exp(-x*r)/(x*r))
def ewald(eta, alternating):
    n = np.arange(-8, 9); n1, n2, n3 = np.meshgrid(n, n, n, indexing='ij')
    r = np.sqrt(n1**2 + n2**2 + n3**2.0); nz = r > 0
    sgn = (1.0 - 2*((n1 + n2 + n3) % 2)) if alternating else np.ones_like(r)
    real = np.sum(sgn[nz]*erfc(eta*r[nz])/r[nz])
    s = 0.5 if alternating else 0.0
    k2 = (2*pi)**2*((n1 + s)**2 + (n2 + s)**2 + (n3 + s)**2); k2 = k2[k2 > 0]
    rec = 4*pi*np.sum(np.exp(-k2/(4*eta**2))/k2)
    return -(real + rec - 2*eta/np.sqrt(pi) - (0 if alternating else pi/eta**2))
xi, M = ewald(1.8, False), ewald(1.8, True)
assert abs(xi - ewald(2.6, False)) < 1e-11 and abs(M - ewald(2.6, True)) < 1e-11
c_s = 4*(3/(4*pi))**(1/3); c_c = 3/pi*np.sum(w2/rho**2)
assert abs(cube(1e12) - 1) < 1e-10 and c_c < c_s < xi

# xi without Ewald: integral minus point sum of 1/u^2 over growing blocks of cells
def block(n):
    r2, W = lattice(n); return (2*n + 1)*c_c - np.sum(W/r2)/pi
xi_cells = (80.5*block(80) - 40.5*block(40))/40
assert abs(xi_cells - xi) < 1e-5
c = u/2
avg100 = np.sum(wu[:, None, None]*w2[None]/((1 + c[:, None, None])**2 + c[None, :, None]**2 + c[None, None, :]**2))/8
six = 6*(avg100 - 1)/pi
assert 0 < six < xi - c_c

# exact unbounded-grid formula: 200^3 block plus tail integral plus boundary term
exact_rows = []
for x in (1.0, 2.0, 4.0):
    k = x/200
    direct = grid(200, k, f) + cube(pi/k, lambda q: np.arctan(1/q)) + beta_of(k)/200**2
    formula = 1 - xi/x + 4*pi/x**3 - Y(x)
    assert abs(direct - formula) < 1e-9
    exact_rows.append((x, direct, formula))

R_BZ, beta = cube(pi/ka), beta_of(ka)
def aux(N, scale=1.0):
    g = scale*N*ka**2/(2*pi); x = ka*N
    return 1/np.sqrt(pi*g) - grid(N, ka, lambda q2: np.exp(-g*q2)/q2) + 4*pi/x**3*(g - 1)
assert abs(2/pi*qint(lambda q: np.exp(-0.7*q*q), 1.0) - 1/np.sqrt(pi*0.7)) < 1e-10
for sc in (0.7, 1.0, 1.4):
    assert abs(aux(32, sc) - (xi/(32*ka) - 4*pi/(32*ka)**3)) < 1e-10
def errors(N):                           # R_BZ - R_scheme
    x = ka*N; e = R_BZ - grid(N, ka, f)
    return dict(raw=e, shift=R_BZ - grid(N, ka, f, True),
                sphere=e - 2/pi*np.arctan(2*pi/x*(3/(4*pi))**(1/3)),
                cell=e - cube(pi/x), madel=e - xi/x, aux=e - aux(N))
err = {N: errors(N) for N in (8, 16, 32, 64, 128, 256)}
Nf = np.array([64.0, 128.0, 256.0])
fit = lambda y: np.linalg.solve(np.vander(64/Nf, 3, increasing=True), Nf*np.array(y))*64.0**np.arange(3)
F = {k: fit([err[int(N)][k] for N in Nf]) for k in err[8]}
assert abs(F['raw'][0]*ka/xi - 1) < 1e-6
assert abs(F['raw'][1]/beta - 1) < 2e-3
assert abs(F['raw'][2]/(-4*pi/ka**3) - 1) < 1e-4
assert abs(F['shift'][0]*ka/M - 1) < 1e-6
assert abs(F['sphere'][0]*ka/(xi - c_s) - 1) < 1e-3   # neglected N^-5 term of arctan
assert abs(F['cell'][0]*ka/(xi - c_c) - 1) < 1e-3
assert abs(F['aux'][0]) < 1e-5 and abs(F['aux'][2]) < 0.02
pred = lambda N: xi/(ka*N) - 4*pi/(ka*N)**3 + Y(ka*N) + beta/N**2
rem = {N: err[N]['raw'] - pred(N) for N in (16, 32, 64)}
assert abs(rem[16]) < 1e-5 and 14 < rem[32]/rem[64] < 18
for N in (8, 16):
    assert abs(err[N]['aux'] - Y(ka*N) - beta/N**2) < 1e-4
# control: screened coupling 1/(q^2+s^2), s = 2 kappa, q=0 included
s = 2.0
ref_s = cube(pi/ka, lambda q: (s*np.arctan(q/s) - np.arctan(q))/(s*s - 1))
A_scr = fit([ref_s - grid(int(N), ka, lambda q2: 1/((q2 + s*s)*(q2 + 1))) - 4*pi/(ka*N)**3/s**2 for N in Nf])[0]
assert abs(A_scr) < 1e-5
# smallest even N with error below 1 meV
N_raw = next(N for N in range(4, 1000, 2) if E0*pred(N) < 1)
e_raw = [E0*(R_BZ - grid(N, ka, f)) for N in (N_raw - 2, N_raw)]
assert e_raw[0] > 1 > e_raw[1]
N_aux = next(N for N in range(4, 64, 2) if E0*abs(errors(N)['aux']) < 1)

print(f"inputs: m = {m_rel} m_e, hw = {hw*1e3:.0f} meV, eps_inf = {eps_inf}, eps_s = {eps_s}, a = {a} A")
print(f"1/eps* = {inv_eps:.4f}; e^2/(4 pi eps0) = {ke:.4f} eV A; hbar^2/2m = {kin:.4f} eV A^2")
print(f"kappa = {kappa:.6f} 1/A; 1/kappa = {1/kappa:.4f} A; kappa*a = {ka:.6f}; Q = {pi/a:.6f} 1/A")
print(f"alpha = {alpha:.6f}")
print(f"-alpha hw = {-E0:.4f} meV = {-E0*1e-3/C.value('Hartree energy in eV'):.4e} Ha; quadrature {dE_quad:.4f} meV")
print(f"Gaussian charge sigma = {sig} A: phonon {relax*1e3:.4f} meV, field {field*1e3:.4f} meV")
print(f"six modes N=16: E2 = {E2*1e3:.5f} meV; rel. dev. at lambda 0.04, 0.02: {dev[0]:.3e}, {dev[1]:.3e}")
print(f"R_BZ = {R_BZ:.8f}; dE_BZ = {-E0*R_BZ:.4f} meV; zone cut-off loss = {E0*(1-R_BZ):.4f} meV")
qD = (6*pi**2)**(1/3)/a
print(f"equal-volume sphere zone: q_D = {qD:.5f} 1/A, R = {2/pi*np.arctan(qD/kappa):.6f}")
print(f"xi (Ewald) = {xi:.9f}; xi (cell sums) = {xi_cells:.6f}; M = {M:.9f}")
print(f"c_s = {c_s:.6f}; c_c = {c_c:.6f}; xi-c_s = {xi-c_s:.6f}; xi-c_c = {xi-c_c:.6f}")
print(f"fraction of 1/N error left: sphere {1-c_s/xi:.4f}, cell {1-c_c/xi:.4f}")
print(f"cell (1,0,0): mean of 1/u^2 = {avg100:.6f}; six such cells add {six:.6f} to xi")
for x, d, fo in exact_rows:
    print(f"unbounded grid x = {x:.0f}: R direct = {d:.10f}, formula = {fo:.10f}, Y = {Y(x):.8f}")
print(f"raw 1/N: fit {F['raw'][0]:.6f}, xi/(ka) {xi/ka:.6f}; times alpha hw = {E0*xi/ka:.2f} meV")
print(f"raw 1/N^2: fit {F['raw'][1]:.6f}, beta {beta:.6f}; times alpha hw = {E0*beta:.3f} meV")
print(f"raw 1/N^3: fit {F['raw'][2]:.3f}, -4pi/(ka)^3 {-4*pi/ka**3:.3f}")
print(f"shifted 1/N: fit {F['shift'][0]:.6f}, M/(ka) {M/ka:.6f}")
print(f"sphere 1/N: fit {F['sphere'][0]:.4f}, predicted {(xi-c_s)/ka:.4f}")
print(f"cell 1/N: fit {F['cell'][0]:.4f}, predicted {(xi-c_c)/ka:.4f}")
print(f"1/N fit: auxiliary-corrected {F['aux'][0]:.1e}, screened coupling {A_scr:.1e}")
print(f"remainder in R at N=16,32,64: {rem[16]:.3e}, {rem[32]:.3e}, {rem[64]:.3e}; ratio 32/64 = {rem[32]/rem[64]:.2f}")
print("error dE_N - dE_BZ in meV: N, x, raw, shifted, sphere, cell, xi/x only, auxiliary")
for N in (8, 16, 32, 64, 128):
    print(f"{N:4d} {ka*N:7.3f} " + " ".join(f"{E0*v:9.5f}" for v in err[N].values()))
print("terms in meV: N, dE_N raw, xi/x, -4pi/x^3, Y, beta/N^2, correction C")
for N in (8, 16, 32, 64, 128):
    x = ka*N
    print(f"{N:4d} {-E0*(R_BZ-err[N]['raw']):9.4f} {E0*xi/x:8.4f} {-E0*4*pi/x**3:9.5f} "
          f"{E0*Y(x):9.3e} {E0*beta/N**2:8.5f} {E0*aux(N):8.4f}")
print(f"N=16: gamma = {16*a*a/(2*pi):.3f} A^2, gamma Q^2 = {16*pi/2:.2f}, dE corrected = {-E0*(R_BZ-err[16]['aux']):.4f} meV")
print(f"1 meV, raw: N = {N_raw} ({N_raw**3} points), errors N-2, N: {e_raw[0]:.4f}, {e_raw[1]:.4f} meV")
print(f"1 meV, auxiliary: N = {N_aux} ({N_aux**3} points), error {E0*errors(N_aux)['aux']:.4f} meV")
print("done: every assertion held")
```

Running it gives:

```
inputs: m = 0.5 m_e, hw = 50 meV, eps_inf = 5.0, eps_s = 8.0, a = 5.0 A
1/eps* = 0.0750; e^2/(4 pi eps0) = 14.3996 eV A; hbar^2/2m = 7.6200 eV A^2
kappa = 0.081004 1/A; 1/kappa = 12.3450 A; kappa*a = 0.405022; Q = 0.628319 1/A
alpha = 0.874826
-alpha hw = -43.7413 meV = -1.6075e-03 Ha; quadrature -43.7413 meV
Gaussian charge sigma = 3.0 A: phonon -101.5516 meV, field -101.5516 meV
six modes N=16: E2 = -6.64471 meV; rel. dev. at lambda 0.04, 0.02: 1.120e-05, 2.802e-06
R_BZ = 0.93205081; dE_BZ = -40.7691 meV; zone cut-off loss = 2.9722 meV
equal-volume sphere zone: q_D = 0.77956 1/A, R = 0.934085
xi (Ewald) = 2.837297479; xi (cell sums) = 2.837297; M = 1.747564595
c_s = 2.481402; c_c = 2.442750; xi-c_s = 0.355896; xi-c_c = 0.394548
fraction of 1/N error left: sphere 0.1254, cell 0.1391
cell (1,0,0): mean of 1/u^2 = 1.049623; six such cells add 0.094772 to xi
unbounded grid x = 1: R direct = 0.1316172815, formula = 0.1316172815, Y = 10.59745585
unbounded grid x = 2: R direct = 0.2539201829, formula = 0.2539201829, Y = 0.89822740
unbounded grid x = 4: R direct = 0.4502312987, formula = 0.4502312987, Y = 0.03679387
raw 1/N: fit 7.005293, xi/(ka) 7.005293; times alpha hw = 306.42 meV
raw 1/N^2: fit 0.064357, beta 0.064340; times alpha hw = 2.814 meV
raw 1/N^3: fit -189.138, -4pi/(ka)^3 -189.136
shifted 1/N: fit 4.314741, M/(ka) 4.314741
sphere 1/N: fit 0.8786, predicted 0.8787
cell 1/N: fit 0.9740, predicted 0.9741
1/N fit: auxiliary-corrected -3.8e-08, screened coupling -3.3e-08
remainder in R at N=16,32,64: -1.202e-06, -7.566e-08, -4.737e-09; ratio 32/64 = 15.97
error dE_N - dE_BZ in meV: N, x, raw, shifted, sphere, cell, xi/x only, auxiliary
   8   3.240  26.99416  21.34851   2.56530   2.90316 -11.30842   4.84984
  16   6.480  17.21104  11.73381   2.13200   2.37392  -1.94025   0.07954
  32  12.961   9.32596   5.89647   1.19104   1.32054  -0.24968   0.00279
  64  25.921   4.75695   2.94860   0.60082   0.66601  -0.03087   0.00069
 128  51.843   2.39014   1.47439   0.30044   0.33305  -0.00377   0.00017
terms in meV: N, dE_N raw, xi/x, -4pi/x^3, Y, beta/N^2, correction C
   8  -13.7749  38.3026 -16.15831 4.807e+00  0.04397  22.1443
  16  -23.5581  19.1513  -2.01979 6.860e-02  0.01099  17.1315
  32  -31.4431   9.5756  -0.25247 4.792e-05  0.00275   9.3232
  64  -36.0122   4.7878  -0.03156 5.596e-11  0.00069   4.7563
 128  -38.3790   2.3939  -0.00394 1.546e-22  0.00017   2.3900
N=16: gamma = 63.662 A^2, gamma Q^2 = 25.13, dE corrected = -40.6896 meV
1 meV, raw: N = 308 (29218112 points), errors N-2, N: 1.0011, 0.9946 meV
1 meV, auxiliary: N = 12 (1728 points), error 0.5302 meV
done: every assertion held
```
